# Potential step from a displaced Ga plane near a GaAs(001) contact

## Problem

A metal fills the half-space $z<0$ and GaAs, with its (001) axis along $z$, fills $z>0$. Successive atomic planes contain Ga and As in turn. One Ga plane, deep enough for its surroundings to be those of the bulk crystal, is moved rigidly by $u=+0.010$ nm (0.1 Å), away from the metal. All other nuclei are held in place, while the electrons relax.

The data are the lattice constant $a=0.5653$ nm, the Born charge of Ga, $Z^*=2.1$ in units of the elementary charge $e>0$, and the electronic dielectric constant $\varepsilon_\infty=10.9$.

1. By how much does the electrostatic potential of the semiconductor beyond the plane shift against that of the metal, and what happens to the electron and hole barriers?
2. What changes if the neighbouring As planes follow the Ga plane part of the way?
3. How close to the metal may the plane lie, and what does the shift do to the current of a real contact?

The Born charge is defined by the dipole that a displacement creates when the macroscopic electric field is zero. The constant $\varepsilon_\infty$ describes the response of the electrons to a macroscopic field with the nuclei clamped. Potentials are averaged over the plane and over one lattice period along $z$, which removes the atomic oscillations.

## First estimate by scaling

Moving a sheet of charge by $u$ creates a dipole layer. If each atom carries a charge of order $e$ and occupies an area $A$, the dipole per area is of order $eu/A$. A dipole layer in vacuum produces a potential step equal to its dipole per area divided by $\varepsilon_0$. If the crystal weakens this step by a dielectric constant of order 10,

$$
\Delta V\sim\frac{e}{\varepsilon_0}\,\frac{u}{10\,A}.
$$

With $e/\varepsilon_0\approx18$ V nm and $A\approx(0.4\ \text{nm})^2=0.16\ \text{nm}^2$,

$$
\Delta V\sim\frac{18\times0.010}{10\times0.16}\ \text{V}\approx0.11\ \text{V}.
$$

The estimate shows that a displacement far smaller than a bond length matters for a contact. It leaves three questions open: which charge to use, whether a macroscopic dielectric constant may be applied to a single atomic plane, and whether that constant should include the motion of the ions.

## Exact solution to first order in the displacement

**Area and symmetry.** A square of side $a$ in a Ga plane contains two Ga atoms, so

$$
A=\frac{a^2}{2}=\frac{(0.5653\ \text{nm})^2}{2}=0.1598\ \text{nm}^2 .
$$

Take a Ga atom of the plane as origin. The operation $(x,y,z)\to(y,-x,-z)$ maps the GaAs crystal onto itself. It also maps a crystal whose Ga plane is displaced by $u$ onto one displaced by $-u$, and it interchanges the two sides. Hence $\Delta V(-u)=-\Delta V(u)$. There is no quadratic term, and the first correction to the linear law is cubic. This argument needs bulk surroundings, because a nearby metal breaks the symmetry.

**Dipole of one plane at zero field.** Consider a periodic piece of crystal of length $L$ containing $N$ Ga planes, and keep its mean field at zero. If all $N$ planes move by $u$, the definition of the Born charge gives a dipole $NeZ^*u$ per area $A$. To first order this is the sum of the dipoles produced by moving the planes one at a time. The planes are equivalent by translation, so each contributes the same amount. Moving a single plane therefore gives $eZ^*u$ per area $A$, and the mean polarization is

$$
P_{E=0}=\frac{eZ^*u}{AL}.
$$

**Adding the field.** A mean field $E$ adds the electronic polarization $\varepsilon_0(\varepsilon_\infty-1)E$. A change of this susceptibility caused by the displacement would give a term proportional to $uE$. Since $E$ is itself proportional to $u$, that term is of second order and is dropped:

$$
P=\frac{eZ^*u}{AL}+\varepsilon_0(\varepsilon_\infty-1)E .
$$

**Electrical condition.** Here $E$ and $P$ denote changes caused by the displacement. No free charge is added on either side of the plane, so the normal displacement field $D=\varepsilon_0E+P$ does not change:

$$
0=\varepsilon_0E+\frac{eZ^*u}{AL}+\varepsilon_0(\varepsilon_\infty-1)E .
$$

The terms $\varepsilon_0E$ and $-\varepsilon_0E$ cancel, which leaves

$$
\varepsilon_0\varepsilon_\infty E=-\frac{eZ^*u}{AL},
\qquad
E=-\frac{eZ^*u}{\varepsilon_0\varepsilon_\infty AL}.
$$

The potential at the far end minus that at the near end is $\Delta V=-\int E\,dz=-EL$. The length cancels:

$$
\boxed{\;\Delta V=\frac{eZ^*u}{\varepsilon_0\varepsilon_\infty A}\;}
$$

Far from the moved plane the crystal is ordinary bulk, where an unchanged $D$ means an unchanged field. The whole potential change therefore arises near the plane, and $\Delta V$ is a true step.

This answers the question about screening. No dielectric constant was assigned to the inside of an atomic layer. The constant $\varepsilon_\infty$ entered through the mean field of a long piece of crystal, and the result does not depend on its length. The static constant, taken here as 12.9, would include displacements of the ions in the field, which clamping forbids. Using it would give 0.184 V.

**Numbers.** The dipole per area at zero field is

$$
\frac{eZ^*u}{A}=\frac{2.1\times0.010}{0.1598}\ \frac{e}{\text{nm}}=0.1314\ \frac{e}{\text{nm}} .
$$

Multiplication by $e/\varepsilon_0=18.095$ V nm, with the factor $e$ counted once, gives 2.378 V without electronic screening of the field. Then

$$
\Delta V=\frac{2.378\ \text{V}}{10.9}=0.218\ \text{V}=218\ \text{mV}.
$$

A change of 0.1 in $Z^*$ changes the step by 0.010 V. The given data yield 0.22 V, but the second digit is uncertain for real GaAs: the measured LO–TO phonon splitting corresponds to $Z^*\approx2.2$, which gives 0.23 V.

**Sign and barriers.** Positive effective charge has moved toward $+z$, so the potential is higher on the semiconductor side. An electron has energy $-eV$. Both band edges beyond the plane therefore fall by 0.22 eV relative to the metal Fermi level. Measured from the bands beyond the plane, the electron barrier falls by 0.22 eV and the hole barrier rises by the same amount; their sum, the band gap, is unchanged. Moving the plane toward the metal reverses both signs.

## Comparison of the estimate and the solution

The ratio of the solution to the estimate follows from the replaced factors. The charge changes from 1 to 2.1 and the dielectric constant from 10 to 10.9, while the other inputs hardly change:

$$
2.1\times\frac{10}{10.9}=1.93,\qquad 0.11\ \text{V}\to0.22\ \text{V}.
$$

Scaling gave the right order of magnitude and the right dependence on $u$ and $A$. Nearly all of the missing factor of two is the Born charge, which is a dynamical quantity: it includes electrons that flow between atoms as the bonds change length.

## A calculation in which the step is not assumed

The law connects three separately defined quantities, so it can be tested on a model where each is computed on its own. The model is a chain of charged planes with one orbital per area $A$ in each plane, solved with its self-consistent electrostatic potential. It is a mean-field model with round parameters and does not represent GaAs numerically. The plane spacing is 0.1413 nm. The hopping energy is 2.0 eV at this spacing and varies as the inverse square of the distance. The bare cation and anion levels are $\pm2.25$ eV, and the core charges are $0.75e$ and $1.25e$.

The periodic crystal at zero mean field gives, from the Berry phase of its occupied band, a Born charge of 3.927. A slab in an applied field gives $\varepsilon_\infty=5.236$. The law then predicts

$$
\frac{\Delta V}{u}=\frac{3.927\times18.095}{5.236\times0.1598}\ \frac{\text{V}}{\text{nm}}\approx84.9\ \frac{\text{V}}{\text{nm}} .
$$

Moving one cation plane in an isolated slab gives 84.945 V/nm directly, against 84.942 V/nm from the law with unrounded inputs.

The static charge of a cation plane in this model is $0.25e$, about one sixteenth of its Born charge. Putting the static charge in place of $Z^*$ in the law would give a step too small by that factor; moving the static charge with no screening at all would give one too small by a factor of 3. At the full displacement of 0.010 nm the step is 0.980 of the linear value, so the cubic correction is $-2\%$ in the model. The same fraction in GaAs would be about 4 mV, but the model does not establish the GaAs coefficient.

## Second case: the neighbours follow

To first order the contributions of several moved planes add:

$$
\Delta V=\frac{e}{\varepsilon_0\varepsilon_\infty A}\sum_jZ_j^*u_j .
$$

A rigid translation of a neutral insulating crystal at zero field creates no polarization. The Born charges in a cell must therefore sum to zero, and As has $-Z^*$. If each of the two adjacent As planes follows by $fu$, the sum is

$$
Z^*u-2Z^*fu=Z^*u(1-2f).
$$

For $f=0.25$ the step is halved, to 0.109 V. The model chain gives the ratio 0.5000 for this case, and $-1.0000$ when a single anion plane is moved.

How large can this effect become? Suppose that equal springs join neighbouring planes, that the Ga plane is held at $u$, that the planes $\pm M$ are fixed, and that all planes between them are free. Electrical forces are left out. A free plane is in equilibrium when its displacement is the mean of its neighbours' displacements, so the profile is linear: $u_j=u(1-|j|/M)$. Since the charges alternate, the step is multiplied by

$$
S=1+2\sum_{j=1}^{M-1}(-1)^j\left(1-\frac{j}{M}\right).
$$

For even $M$, $\sum_{j=1}^{M-1}(-1)^j=-1$ and $\sum_{j=1}^{M-1}(-1)^jj=-M/2$. Hence

$$
S=1+2\left(-1+\tfrac12\right)=0 .
$$

For odd $M$ the two sums are $0$ and $(M-1)/2$, so $S=1-(M-1)/M=1/M$. Within this spring model, relaxation removes the step entirely for even $M$ and leaves the fraction $1/M$ for odd $M$, which is small when many planes are free. The value 0.22 V belongs to a displacement of one plane relative to its neighbours, and some constraint must maintain it.

The opposite limit is to move many Ga planes by the same $u$ with all As planes clamped. Each plane adds 0.218 V, and seven planes give 1.5 V. This exceeds the band gap of GaAs, roughly 1.4 eV. If the moved planes lie in an otherwise field-free crystal, the valence band edge on one side is then above the conduction band edge on the other, and electrons can lower their energy by crossing. The assumption of an unchanged $D$ fails once they do so.

## How close to the metal

Metal wave functions extend a short way into the semiconductor as gap states. They supply additional screening, so the bulk $\varepsilon_\infty$ no longer describes the response. To see the range, a metal was joined to the model chain with its Fermi level near midgap: the electron barrier is 1.22 eV and the gap 2.50 eV. A cation plane was then displaced at several distances from the last metal plane. The metal is 20 planes thick, and the values below are not converged in this thickness to the digits shown: with 80 planes and occupations smeared by 0.05 eV the first three ratios become 0.834, 0.940 and 0.980 and the barrier 1.23 eV, while the decay length stays at 0.26 nm. The step, divided by the bulk law, is:

| Distance (nm) | Ratio |
|---|---|
| 0.42 | 0.846 |
| 0.71 | 0.947 |
| 0.99 | 0.982 |
| 1.27 | 0.994 |
| 1.84 | 0.9995 |

The deficit falls from 0.154 at 0.42 nm to about 0.006 at 1.27 nm, which corresponds to a decay length

$$
\frac{1.27-0.42}{\ln(0.154/0.0057)}\ \text{nm}\approx0.26\ \text{nm}.
$$

This can be compared with the gap states of the chain. Measured from midgap, its bands obey $\mathcal E^2=\delta^2+4t^2\cos^2(kd)$, where $\delta=1.25$ eV is half the gap, $t=2.0$ eV and $d=0.1413$ nm. Put $\mathcal E=0$ and $k=\pi/(2d)+i\kappa$. Then $\cos^2(kd)=-\sinh^2(\kappa d)$, and

$$
\sinh(\kappa d)=\frac{\delta}{2t}=0.3125,\qquad \kappa d=0.308 .
$$

The density of such a state decays over $1/(2\kappa)=0.23$ nm. The similarity to 0.26 nm is consistent with gap-state screening, but it does not single out that cause: a disturbance at any end of an insulating chain, even one without a metal, can die out over a similar length. In this model a plane 1 nm from the metal is bulk-like to about 2%; the same fraction of the GaAs step would be 4 mV. The fraction depends on how the metal and the semiconductor are bonded, so the model does not fix a safe distance for a real GaAs contact.

## What the step does in a contact

Consider a rough but ordinary n-type GaAs contact at 300 K: doping $10^{17}\ \text{cm}^{-3}$, band bending 0.75 V, static dielectric constant 12.9, and the moved plane 1.0 nm from the metal. In the depletion approximation the depleted layer is 103 nm wide and the maximum field is 0.145 MV/cm, so the potential changes by 0.0145 V between the metal and the plane. This drop exists before the displacement and is not part of $\Delta V$.

At fixed bias, however, the shift alters the band bending and hence the field, so $D$ is not strictly constant. The depletion field varies as the square root of the bending. If the bending falls from 0.75 to 0.53 V, the field falls by the fraction $1-\sqrt{0.53/0.75}=0.16$. Over 1 nm this changes the potential by $0.16\times0.0145\ \text{V}\approx0.002$ V. Treating $D$ as fixed at the plane is therefore accurate to about 1% of the step.

The consequences for current differ between the two directions of displacement.

**Plane moved toward the metal.** The bands beyond the plane rise by 0.218 eV. The image force lowers the barrier by 0.040 eV and, in the field before displacement, places its maximum at $0.0402/(2\times0.0145)\approx1.4$ nm, beyond the plane. This follows because the image energy and the field energy are equal at the maximum, and each is half of the lowering. The lowering is present before and after the shift, so it largely cancels from the barrier change. With $kT/e=0.02585$ V, purely thermionic current at fixed prefactor falls by

$$
\exp\!\left(\frac{0.2182}{0.02585}\right)\approx4.6\times10^3 .
$$

This factor leaves out tunnelling near the top of the barrier and changes in quantum reflection, so it gives only the order of magnitude of the fall; a one-dimensional transmission calculation for the full barrier profile gives about $2\times10^3$. It also leaves out recombination in the depleted layer, which the raised barrier hardly suppresses: for a carrier lifetime near 1 ns it is as large as the remaining thermionic current at very low forward bias.

**Plane moved away from the metal.** The bands beyond the plane fall, but the 1 nm between metal and plane keeps nearly its old height. Electrons must cross this thin layer to benefit from the lower barrier. For a square layer 0.218 eV high and an effective mass of 0.067 electron masses, the decay constant at the lowered band edge is $0.619\ \text{nm}^{-1}$. The exponential tunnelling factor is

$$
\exp(-2\times0.619\times1.0)=0.29 .
$$

This form holds for a thick layer. Here the decay constant times the thickness is only 0.62, so it is a rough guide. The exact transmission of the square layer is smaller just above the band edge (0.17 at 5 meV) and larger on thermal average (0.42). The estimate $0.29\times4.6\times10^3\approx1.3\times10^3$ gives the order of the current gain but is not a bound. A one-dimensional transmission calculation with depletion field and image force gives 1.2 to $2.1\times10^3$, depending on the metal, well below the full thermionic factor. The band alignment has shifted by 0.22 eV in either case; the transport barrier also depends on where the step lies.

**Relation to real contacts.** The Born charge, dielectric constants and doping are typical of GaAs, and a band bending of 0.75 V is a reasonable rough value for a metal on n-type material. The displacement is substantial. The bonds lie along directions of the type $(1,1,1)/\sqrt3$, so they change length by about $u/\sqrt3=0.006$ nm, or 2.4% of the bond length $\sqrt3a/4=0.245$ nm. The assumption that a real contact most clearly breaks is that one complete plane moves while its neighbours remain fixed. A following fraction of 25% already reduces 0.218 V to 0.109 V, and freer relaxation can remove nearly all of the step. Real interfaces may also be intermixed or reconstructed, and then the bulk Born charge does not apply to their first planes. The result is a measure of sensitivity, 0.022 V per 0.001 nm of relative displacement for a bulk-like plane, and does not predict an absolute barrier height. The remaining computed values are in the numerical output below.

## Calculated quantities

```
GaAs lattice constant            0.5653 nm
area per Ga atom                 0.1598 nm^2
displacement                     0.010 nm = 0.1 angstrom
Born charge, eps_inf             2.1 (e), 10.9
e/eps0                           18.095 V nm
areal dipole Z u/A               0.1314 e/nm
step without eps_inf             2.378 V
POTENTIAL STEP                   0.2182 V = 218 mV
step per 0.001 nm                0.0218 V
change of step for 0.1 in Z      0.0104 V
step if static 12.9 were misused 0.1844 V
step if As neighbours follow 25% 0.1091 V
kT/e at 300 K                   0.02585 V
thermionic factor exp(eV/kT)     4628
-- model chain (not GaAs) --
hopping, plane spacing           2.0 eV, 0.1413 nm
bare levels cation, anion        2.25, -2.25 eV
core charges cation, anion       0.75, 1.25 e
self-consistent gap              2.500 eV
static cation charge             0.2500 e
Born charge from Berry phase     3.9272 e
eps_inf from slab in field       5.2360
step slope, formula              84.942 V/nm
step slope, one plane moved      84.945 V/nm
anion plane moved, ratio         -1.0000
neighbours follow 25%, ratio     0.5000
full displacement, ratio         0.9800
model contact electron barrier   1.223 eV
plane 0.42 nm from metal, ratio  0.8461
plane 0.71 nm from metal, ratio  0.9465
plane 0.99 nm from metal, ratio  0.9823
plane 1.27 nm from metal, ratio  0.9943
plane 1.84 nm from metal, ratio  0.9995
plane 2.97 nm from metal, ratio  1.0000
-- neglected effects, rough contact --
doping, band bending             1e+17 cm^-3, 0.75 V
static eps, mass, plane depth    12.9, 0.067 m_e, 1.0 nm
depletion width                  103 nm
maximum depletion field          0.145 MV/cm
depletion drop over plane depth  0.0145 V
image lowering                   0.0402 V
decay constant under the step    0.619 1/nm
tunnelling factor through layer  0.29
```
